# Stop Rule and Bias Correction for Weibull Slopes from Successive Breakdowns: verification in Python

```python
# Result under test: for a power-law Poisson process with expected count
# (t/eta)**beta, stopped at event n, let S = sum(log(t_n/t_i), i<n).
# The maximum-likelihood slope n/S has mean beta*n/(n-2), and the
# corrected slope (n-2)/S is unbiased with deviation beta/sqrt(n-3).
# beta: Weibull slope; eta: Weibull scale time of first breakdown, s.
# Cells have several layers; each layer traps with probability ~ t**alpha.
import numpy as np
from scipy import constants, integrate, optimize, stats

rng = np.random.default_rng(73021)
alpha, layers, eta = 0.5, 3, 1000.0
beta = alpha * layers
n_events = 10


def log_sum(times):
    return np.log(times[:, -1:] / times[:, :-1]).sum(axis=1)


def check_mean(sample, expected):
    error = sample.std(ddof=1) / np.sqrt(len(sample))
    assert abs(sample.mean() - expected) < 5 * error


def log_likelihood(times, slope, scale):
    times = np.asarray(times)
    log_rates = np.log(slope / scale) + (slope - 1) * np.log(times / scale)
    return log_rates.sum() - (times[-1] / scale) ** slope


# Explicit devices: a cell fails when its last layer receives a trap.
small_cells = 500
last_layer = rng.random((8000, small_cells, layers)).max(axis=2)
first_cells = np.partition(last_layer, n_events - 1, axis=1)[:, :n_events]
cell_times = np.sort(first_cells, axis=1) ** (1 / alpha)
cell_slopes = (n_events - 2) / log_sum(cell_times)
check_mean(cell_slopes, beta)
first_test = stats.kstest(
    cell_times[:, 0], lambda t: -np.expm1(-small_cells * t ** beta))
assert first_test.pvalue > 1e-4
del last_layer, first_cells

# Normalization of the two-event density over 0 < t1 < t2.
density_norm, _ = integrate.dblquad(
    lambda t1, t2: np.exp(log_likelihood([t1, t2], beta, 1.0)),
    0, 10, lambda t2: 0, lambda t2: t2, epsabs=1e-6, epsrel=1e-6)
assert abs(density_norm - 1) < 1e-4

# One simulated record, rounded as a measuring instrument would log it.
record_rng = np.random.default_rng(418)
record = eta * np.cumsum(record_rng.exponential(size=n_events)) ** (1 / beta)
record = np.round(record, 1)
record_sum = log_sum(record[None, :])[0]
raw_slope = n_events / record_sum
corrected_slope = (n_events - 2) / record_sum
raw_scale = record[-1] / n_events ** (1 / raw_slope)
fit = optimize.minimize(
    lambda p: -log_likelihood(record, np.exp(p[0]), np.exp(p[1])),
    [0.0, np.log(record[-1] / 3)], method="Nelder-Mead",
    options={"xatol": 1e-8, "fatol": 1e-10, "maxiter": 4000})
assert fit.success
assert np.allclose(np.exp(fit.x), [raw_slope, raw_scale], rtol=1e-4)
quantiles = stats.chi2.ppf([0.05, 0.95], 2 * (n_events - 1))
interval = raw_slope * quantiles / (2 * n_events)

# Large simulation of the Poisson process.
devices, stored_events = 160000, 40
arrivals = np.cumsum(rng.exponential(size=(devices, stored_events)), axis=1)
times = eta * arrivals ** (1 / beta)
table = []
for count in (6, 10, 20):
    sums = log_sum(times[:, :count])
    raw_ratio = count / sums / beta
    corrected_ratio = (count - 2) / sums / beta
    check_mean(raw_ratio, count / (count - 2))
    check_mean(corrected_ratio, 1.0)
    spread = corrected_ratio.std(ddof=1)
    # The broad tolerance allows for the heavy tail at small counts.
    assert abs(spread * np.sqrt(count - 3) - 1) < 0.05
    table.append((count, raw_ratio.mean(), count / (count - 2),
                  corrected_ratio.mean(), spread, 1 / np.sqrt(count - 3)))

base_sums = log_sum(times[:, :n_events])
chi_test = stats.kstest(2 * beta * base_sums, "chi2",
                        args=(2 * (n_events - 1),))
assert chi_test.pvalue > 1e-4
correlation = np.corrcoef(np.log(base_sums),
                          np.log(times[:, n_events - 1]))[0, 1]
assert abs(correlation) < 5 / np.sqrt(devices)
all_raw = n_events / base_sums
covered = ((all_raw * quantiles[0] / (2 * n_events) < beta)
           & (beta < all_raw * quantiles[1] / (2 * n_events)))
coverage = covered.mean()
assert abs(coverage - 0.90) < 0.004

# Observation ended at a preset time, conditional on six events.
time_count = 6
stop_time = eta * time_count ** (1 / beta)
chosen = (times < stop_time).sum(axis=1) == time_count
stopped_raw = time_count / np.log(
    stop_time / times[chosen, :time_count]).sum(axis=1)
check_mean(stopped_raw / beta, time_count / (time_count - 1))
check_mean(stopped_raw * (time_count - 1) / time_count, beta)

# Pooling devices whose scale times differ.
pool_size = 8
device_scales = np.exp(0.4 * rng.normal(size=(devices, 1)))
pool_sums = log_sum(times[:, :n_events] * device_scales)
pool_sums = pool_sums.reshape(-1, pool_size).sum(axis=1)
pool_degrees = pool_size * (n_events - 1)
pool_raw = pool_size * n_events / pool_sums
pool_corrected = (pool_degrees - 1) / pool_sums
check_mean(pool_raw / beta, pool_size * n_events / (pool_degrees - 1))
check_mean(pool_corrected, beta)
pool_spread = pool_corrected.std(ddof=1) / beta
assert abs(pool_spread * np.sqrt(pool_degrees - 2) - 1) < 0.04
many_device_raw = devices * n_events / base_sums.sum() / beta
assert abs(many_device_raw - n_events / (n_events - 1)) < 0.005

# Independently missed events change the scale but not the slope.
miss_probability = 0.3
missed = rng.random(times.shape) < miss_probability
seen = np.sort(np.where(missed, np.inf, times), axis=1)[:, :n_events]
assert np.isfinite(seen).all()
missed_slopes = (n_events - 2) / log_sum(seen)
check_mean(missed_slopes, beta)
missed_scale = eta * (1 - miss_probability) ** (-1 / beta)
check_mean((seen[:, -1] / missed_scale) ** beta, n_events)
del missed, seen

# Rough oxide-stress parameters used to size neglected effects.
thickness_nm, area_um2, voltage, temperature = 2.2, 100.0, 2.9, 398.0
spot_current, resistance, voltage_exponent = 10e-6, 100.0, 44.0
tunnel_density = 30.0  # A/cm2
mean_delay = 20.0  # s
activation_ev, silicon_conductivity = 0.6, 100.0  # eV, W/(m K)
nominal_field = voltage / (thickness_nm * 1e-7) / 1e6
tunnel_current = tunnel_density * area_um2 * 1e-8
tunnel_drop = tunnel_current * resistance
baseline = ((n_events - 2) / base_sums).mean()

# Each existing spot lowers the voltage and slows the damage clock.
feedback_times = np.empty((devices, n_events))
feedback_times[:, 0] = times[:, 0]
for spots in range(1, n_events):
    speed = (1 - spots * spot_current * resistance / voltage) ** voltage_exponent
    feedback_times[:, spots] = (feedback_times[:, spots - 1]
                                + (times[:, spots] - times[:, spots - 1]) / speed)
feedback_change = ((n_events - 2) / log_sum(feedback_times)).mean() / baseline - 1
assert feedback_change < 0
last_drop = (n_events - 1) * spot_current * resistance

# A growing spot is detected after a random delay.
delayed = np.sort(times + rng.exponential(mean_delay, times.shape), axis=1)
delay_change = ((n_events - 2) / log_sum(delayed[:, :n_events])).mean() / baseline - 1
assert delay_change > 0

# Finite cells with saturating trap occupation in every layer.
cell_width_nm = thickness_nm / layers
cell_number = area_um2 * 1e6 / cell_width_nm ** 2
gaps = np.diff(arrivals[:, :n_events], axis=1, prepend=0)
cell_hazard = np.cumsum(gaps / (cell_number - np.arange(n_events)), axis=1)
layer_probability = (-np.expm1(-cell_hazard)) ** (1 / layers)
saturated_times = (-np.log1p(-layer_probability)) ** (1 / alpha)
saturation_change = ((n_events - 2) / log_sum(saturated_times)).mean() / baseline - 1
trap_occupation = (n_events / cell_number) ** (1 / layers)
assert -0.55 * trap_occupation < saturation_change < 0

# Average heating by the spots, using disk spreading into silicon.
disk_radius = np.sqrt(area_um2 * 1e-12 / np.pi)
spot_power = (n_events - 1) * spot_current * voltage
heating = spot_power / (4 * silicon_conductivity * disk_radius)
boltzmann_ev = constants.k / constants.e
heat_rate_change = np.expm1(activation_ev / boltzmann_ev
                            * (1 / temperature - 1 / (temperature + heating)))

failure_fraction = 1e-4
failure_hazard = -np.log1p(-failure_fraction)
raw_life = record[-1] * (failure_hazard / n_events) ** (1 / raw_slope)
corrected_life = record[-1] * (failure_hazard / n_events) ** (1 / corrected_slope)
model_life = eta * failure_hazard ** (1 / beta)

print(f"Model: alpha {alpha:.2f}, layers {layers}, slope {beta:.2f}")
print(f"Model scale time: {eta:.0f} s")
print("Record, events 1-5 (s):", *[f"{t:.1f}" for t in record[:5]])
print("Record, events 6-10 (s):", *[f"{t:.1f}" for t in record[5:]])
print(f"Record log sum S: {record_sum:.4f}")
print(f"Raw slope: {raw_slope:.4f}")
print(f"Corrected slope: {corrected_slope:.4f}")
print(f"Numerically maximized slope: {np.exp(fit.x[0]):.4f}")
print(f"Maximum-likelihood scale: {raw_scale:.1f} s")
print(f"Chi-square 5% and 95% points: {quantiles[0]:.3f}, {quantiles[1]:.3f}")
print(f"90% slope interval: {interval[0]:.3f} to {interval[1]:.3f}")
print(f"100 ppm time, raw slope: {raw_life:.3f} s")
print(f"100 ppm time, corrected slope: {corrected_life:.3f} s")
print(f"100 ppm time, model: {model_life:.3f} s")
print(f"Simulated devices: {devices}")
for count, raw, raw_law, corrected, spread, spread_law in table:
    print(f"n={count}: raw mean/beta {raw:.4f}, formula {raw_law:.4f}")
    print(f"n={count}: corrected mean/beta {corrected:.4f}")
    print(f"n={count}: corrected sd/beta {spread:.4f}, formula {spread_law:.4f}")
print(f"Coverage of 90% interval: {100 * coverage:.2f} %")
print(f"Explicit cells: corrected mean slope {cell_slopes.mean():.4f}")
print(f"Explicit cells per device: {small_cells}; devices: {len(cell_slopes)}")
print(f"Two-event density integral: {density_norm:.6f}")
print(f"Time stop, n={time_count}: raw mean/beta {stopped_raw.mean()/beta:.4f}")
print(f"Time-stop formula: {time_count/(time_count-1):.4f}")
print(f"Pool of {pool_size}: raw mean/beta {pool_raw.mean()/beta:.4f}")
print(f"Pool: corrected mean/beta {pool_corrected.mean()/beta:.4f}")
print(f"Pool: corrected sd/beta {pool_spread:.4f}")
print(f"All devices pooled: raw/beta {many_device_raw:.4f}")
print(f"Missed fraction {miss_probability:.2f}: slope {missed_slopes.mean():.4f}")
print(f"Oxide: {thickness_nm:.1f} nm, {area_um2:.0f} um2, {temperature:.0f} K")
print(f"Gate voltage: {voltage:.1f} V; V/thickness: {nominal_field:.1f} MV/cm")
print(f"Tunnel density: {tunnel_density:.0f} A/cm2")
print(f"Tunnel current: {tunnel_current*1e6:.0f} uA; drop {tunnel_drop*1e3:.1f} mV")
print(f"Spot current: {spot_current*1e6:.0f} uA; resistance {resistance:.0f} ohm")
print(f"Voltage exponent: {voltage_exponent:.0f}")
print(f"Drop before last event: {last_drop*1e3:.1f} mV; clock speed {speed:.3f}")
print(f"Slope change, voltage feedback: {100*feedback_change:.2f} %")
print(f"Mean detection delay: {mean_delay:.0f} s")
print(f"Slope change, detection delay: {100*delay_change:.2f} %")
print(f"Cell width: {cell_width_nm:.3f} nm; cells {cell_number:.3e}")
print(f"Trap occupation near last event: {trap_occupation:.5f}")
print(f"Slope change, trap saturation: {100*saturation_change:.3f} %")
print(f"Activation: {activation_ev:.1f} eV; Si {silicon_conductivity:.0f} W/(m K)")
print(f"Spot power: {spot_power*1e3:.3f} mW; mean heating {heating:.3f} K")
print(f"Damage-rate change from heating: {100*heat_rate_change:.2f} %")
print("all good")
```

Running it gives:

```
Model: alpha 0.50, layers 3, slope 1.50
Model scale time: 1000 s
Record, events 1-5 (s): 831.8 1672.7 1927.7 2354.9 2616.2
Record, events 6-10 (s): 2864.5 3183.6 4545.8 4575.6 4606.5
Record log sum S: 5.6970
Raw slope: 1.7553
Corrected slope: 1.4042
Numerically maximized slope: 1.7553
Maximum-likelihood scale: 1240.7 s
Chi-square 5% and 95% points: 9.390, 28.869
90% slope interval: 0.824 to 2.534
100 ppm time, raw slope: 6.529 s
100 ppm time, corrected slope: 1.267 s
100 ppm time, model: 2.155 s
Simulated devices: 160000
n=6: raw mean/beta 1.4954, formula 1.5000
n=6: corrected mean/beta 0.9969
n=6: corrected sd/beta 0.5752, formula 0.5774
n=10: raw mean/beta 1.2475, formula 1.2500
n=10: corrected mean/beta 0.9980
n=10: corrected sd/beta 0.3786, formula 0.3780
n=20: raw mean/beta 1.1101, formula 1.1111
n=20: corrected mean/beta 0.9991
n=20: corrected sd/beta 0.2410, formula 0.2425
Coverage of 90% interval: 90.09 %
Explicit cells: corrected mean slope 1.5012
Explicit cells per device: 500; devices: 8000
Two-event density integral: 1.000000
Time stop, n=6: raw mean/beta 1.2035
Time-stop formula: 1.2000
Pool of 8: raw mean/beta 1.1246
Pool: corrected mean/beta 0.9981
Pool: corrected sd/beta 0.1181
All devices pooled: raw/beta 1.1093
Missed fraction 0.30: slope 1.4986
Oxide: 2.2 nm, 100 um2, 398 K
Gate voltage: 2.9 V; V/thickness: 13.2 MV/cm
Tunnel density: 30 A/cm2
Tunnel current: 30 uA; drop 3.0 mV
Spot current: 10 uA; resistance 100 ohm
Voltage exponent: 44
Drop before last event: 9.0 mV; clock speed 0.872
Slope change, voltage feedback: -4.83 %
Mean detection delay: 20 s
Slope change, detection delay: 0.95 %
Cell width: 0.733 nm; cells 1.860e+08
Trap occupation near last event: 0.00377
Slope change, trap saturation: -0.148 %
Activation: 0.6 eV; Si 100 W/(m K)
Spot power: 0.261 mW; mean heating 0.116 K
Damage-rate change from heating: 0.51 %
all good
```
